# Avalanche Breakdown Width in a Uniform Field with Unequal Ionisation Coefficients: verification in Python

```python
"""
Result under test: in a uniform avalanche region the mean multiplication
diverges at the width
    W_B = ln(alpha/beta) / (alpha - beta).
alpha, beta : pairs created per micrometre by an electron / by a hole
Electrons drift towards +x, holes towards -x, and the region is 0 < x < width.
M_n, M_p    : gain for electrons injected at x=0 / holes injected at x=width
Lengths are in um and fields in MV/cm unless a name says otherwise.
The gain is checked by random flights, by a discretised integral operator
that counts descendants, and by the steady current equations.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, toeplitz
from scipy.optimize import brentq
from scipy.special import gammainc

CELLS = 301


def breakdown_width(alpha, beta):
    return np.log(alpha / beta) / (alpha - beta)


def gains(alpha, beta, width):
    diff = alpha - beta
    gain_n = diff / (alpha * np.exp(-diff * width) - beta)
    return gain_n, gain_n * np.exp(-diff * width)


def midpoints(width):
    return (np.arange(CELLS) + 0.5) * width / CELLS


def pair_operator(alpha, beta, width):
    """Mean pairs made in cell j by a pair born in cell i (local model).
    alpha and beta may be numbers or arrays over the cells."""
    step = width / CELLS
    a = np.broadcast_to(alpha, (CELLS, CELLS)) * step
    b = np.broadcast_to(beta, (CELLS, CELLS)) * step
    return np.triu(a, 1) + np.tril(b, -1) + np.diag(np.diag(a + b) / 2)


def mean_ionisations(path, rate, dead):
    """Mean number of ionisations along a path when each one needs a dead
    length first; the long-run rate per length is kept equal to rate."""
    active_rate = 1 / (1 / rate - dead)
    return sum(gammainc(n, active_rate * np.clip(path - n * dead, 0, None))
               for n in range(1, 41))


def dead_space_operator(alpha, beta, width, dead):
    step = width / CELLS
    edges = (np.arange(CELLS + 1) - 0.5) * step
    edges[0] = 0.0
    row = np.diff(mean_ionisations(edges, alpha, dead))
    column = np.diff(mean_ionisations(edges, beta, dead))
    matrix = toeplitz(column, row)
    np.fill_diagonal(matrix, row[0] + column[0])
    return matrix


def reproduction(matrix):
    """Growth factor from one generation of pairs to the next."""
    return np.max(np.abs(np.linalg.eigvals(matrix)))


def operator_gain(matrix):
    return np.linalg.solve(np.eye(CELLS) - matrix, np.ones(CELLS))


def simulated_gain(start, width, alpha, beta, dead, rng, trials=100000):
    """Follow every carrier, flight by flight, from one pair at start."""
    position = np.full(2 * trials, float(start))
    direction = np.concatenate([np.ones(trials), -np.ones(trials)])
    label = np.tile(np.arange(trials), 2)
    pairs = np.ones(trials)
    while position.size:
        rate = np.where(direction > 0, alpha, beta)
        position = position + direction * (
            dead + rng.exponential(1 / rate - dead))
        inside = (position > 0) & (position < width)
        position, direction = position[inside], direction[inside]
        label = label[inside]
        pairs += np.bincount(label, minlength=trials)
        new = np.ones(position.size)
        direction = np.concatenate([direction, new, -new])
        position, label = np.tile(position, 3), np.tile(label, 3)
    return pairs.mean(), pairs.std() / np.sqrt(trials)


# Rough rounded parameters for silicon: coefficient = A exp(-b/F)
A_N, B_N = 70.0, 1.23      # electrons: 1/um, MV/cm
A_P, B_P = 160.0, 2.0      # holes: 1/um, MV/cm
B_SLOPE = 7e-4             # rough relative rise of both b per kelvin


def coefficients(field, heating=0.0):
    scale = 1 + B_SLOPE * heating
    return (A_N * np.exp(-B_N * scale / field),
            A_P * np.exp(-B_P * scale / field))


field = 0.30
alpha, beta = coefficients(field)
diff = alpha - beta
w_b = breakdown_width(alpha, beta)
rng = np.random.default_rng(12345)

# Random flights against the gain profile, for three starting places
half = 0.5 * w_b
mc_rows = []
for start in (0.0, half / 3, half):
    mean, error = simulated_gain(start, half, alpha, beta, 0.0, rng)
    formula = gains(alpha, beta, half)[0] * np.exp(-diff * start)
    assert abs(mean - formula) < 5 * error
    mc_rows.append((start, mean, error, formula))

# Growth per generation is width/W_B, for either order of the coefficients
growth_rows = []
for a, b in ((alpha, beta), (beta, alpha), (1.0, 0.7)):
    for fraction in (0.5, 1.0, 1.5):
        width = fraction * breakdown_width(a, b)
        growth = reproduction(pair_operator(a, b, width))
        assert abs(growth - fraction) < 1e-4
        if a == alpha:
            growth_rows.append((fraction, growth))

# Gain profile from the operator, and M_n from the current equations
width = 0.9 * w_b
profile = operator_gain(pair_operator(alpha, beta, width))
expected = gains(alpha, beta, width)[0] * np.exp(-diff * midpoints(width))
assert np.max(np.abs(profile / expected - 1)) < 1e-3
for fraction in (0.5, 0.9, 0.99, 1.2):
    width = fraction * w_b
    transfer = expm(np.array([[alpha, beta], [-alpha, -beta]]) * width)
    current_gain = 1 - transfer[1, 0] / transfer[1, 1]
    assert abs(current_gain / gains(alpha, beta, width)[0] - 1) < 1e-8
    assert (current_gain > 0) == (fraction < 1)
stationary_beyond = current_gain

# Approach to breakdown: the leading law is off by about 1% at 0.99 W_B
width = 0.99 * w_b
total = operator_gain(pair_operator(alpha, beta, width)).sum() * width / CELLS
near_n, near_p = 1 + alpha * total, 1 + beta * total
law_n, law_p = 1 / (beta * (w_b - width)), 1 / (alpha * (w_b - width))
assert abs(near_n / law_n - 1) < 0.02 and abs(near_p / law_p - 1) < 0.02

# Limits: equal coefficients, and holes that do not ionise
assert abs(reproduction(pair_operator(alpha, alpha, 1 / alpha)) - 1) < 1e-8
total = operator_gain(pair_operator(alpha, 0.0, w_b)).sum() * w_b / CELLS
one_carrier_gain = 1 + alpha * total
assert abs(one_carrier_gain / np.exp(alpha * w_b) - 1) < 1e-3

# Dead space: rough threshold energy 1.7 eV for both carriers. The dead
# length neglects energy lost to the lattice, so it is a lower estimate.
threshold_ev = 1.7
dead = threshold_ev / (100 * field)        # 1 MV/cm = 100 V/um
assert np.allclose(dead_space_operator(alpha, beta, w_b, 0.0),
                   pair_operator(alpha, beta, w_b), atol=1e-10)
dead_gain = operator_gain(dead_space_operator(alpha, beta, half, dead))
mean, error = simulated_gain(half / 2, half, alpha, beta, dead, rng)
assert abs(mean - dead_gain[CELLS // 2]) < 5 * error
w_dead = brentq(lambda w: reproduction(
    dead_space_operator(alpha, beta, w, dead)) - 1,
    0.6 * w_b, 1.8 * w_b, xtol=1e-6)

# Field tilt from background doping, at fixed mean field
doping_cm3 = 1e15
permittivity = 11.7 * const.epsilon_0
tilt = const.e * doping_cm3 * 1e6 / permittivity * 1e-14   # MV/cm per um


def tilted_growth(width, slope):
    local = field + slope * (midpoints(width) - width / 2)
    return reproduction(pair_operator(*coefficients(local), width))


w_up, w_down = [brentq(lambda w: tilted_growth(w, s) - 1,
                       0.6 * w_b, 1.5 * w_b, xtol=1e-6)
                for s in (tilt, -tilt)]

# Avalanche current: space charge bound and one-dimensional heating
current_cm2 = 50.0
velocity_cm = 1e7
wafer_um = 300.0
conductivity = 1.5                         # W/(cm K), rough
voltage = 100 * field * w_b
charge_field = (current_cm2 / velocity_cm * 1e6 / permittivity
                * w_b * 1e-6 / 1e8)
heat_flux = current_cm2 * voltage
heating = heat_flux * wafer_um * 1e-4 / conductivity
w_hot = breakdown_width(*coefficients(field, heating))
field_hot = brentq(lambda f: breakdown_width(*coefficients(f, heating)) - w_b,
                   0.2, 0.5)
w_field = breakdown_width(*coefficients(1.01 * field))

# Band-to-band tunnelling with rough silicon parameters, field in V/cm
KANE_A, KANE_B = 4e14, 1.9e7
tunnel_rate = KANE_A * (field * 1e6)**2.5 * np.exp(-KANE_B / (field * 1e6))
tunnel_current = const.e * tunnel_rate * w_b * 1e-4


def percent(new, old):
    return 100 * (new / old - 1)


print(f"field: {field:.2f} MV/cm")
print(f"electron A, b: {A_N:.0f} 1/um, {B_N:.2f} MV/cm")
print(f"hole A, b: {A_P:.0f} 1/um, {B_P:.2f} MV/cm")
print(f"alpha: {alpha:.4f} 1/um")
print(f"beta: {beta:.4f} 1/um")
print(f"alpha - beta: {diff:.4f} 1/um")
print(f"alpha/beta: {alpha / beta:.3f}; its logarithm: "
      f"{np.log(alpha / beta):.4f}")
print(f"breakdown width W_B: {w_b:.4f} um = {1000 * w_b:.0f} nm")
print(f"breakdown voltage: {voltage:.1f} V")
print(f"alpha W_B: {alpha * w_b:.3f}; beta W_B: {beta * w_b:.3f}")
for fraction in (0.5, 0.9, 0.99):
    m_n, m_p = gains(alpha, beta, fraction * w_b)
    print(f"W/W_B = {fraction}: M_n = {m_n:.3f}, M_p = {m_p:.3f}")
print(f"0.99 W_B, operator: M_n = {near_n:.2f}, M_p = {near_p:.2f}")
print(f"0.99 W_B, leading law: M_n = {law_n:.2f}, M_p = {law_p:.2f}")
print(f"1.2 W_B, stationary formula (not a gain): {stationary_beyond:.3f}")
for start, mean, error, formula in mc_rows:
    print(f"0.5 W_B, start {start:.3f} um: flights {mean:.3f} "
          f"+- {error:.3f}, formula {formula:.3f}")
for fraction, growth in growth_rows:
    print(f"W/W_B = {fraction}: growth per generation {growth:.5f}")
print(f"equal coefficients, 1/alpha: {1 / alpha:.4f} um")
print(f"beta = 0, width W_B: gain {one_carrier_gain:.3f}")
print(f"W_B at 1% higher field: {w_field:.4f} um "
      f"({percent(w_field, w_b):+.2f}%)")
print(f"threshold energy: {threshold_ev:.1f} eV; dead length: {dead:.4f} um")
print(f"W_B with dead space: {w_dead:.4f} um ({percent(w_dead, w_b):+.2f}%)")
print(f"background doping: {doping_cm3:.0e} 1/cm3")
print(f"field change across W_B from doping: {tilt * w_b:.4f} MV/cm")
print(f"W_B, field rising along x: {w_up:.4f} um ({percent(w_up, w_b):+.2f}%)")
print(f"W_B, field falling along x: {w_down:.4f} um "
      f"({percent(w_down, w_b):+.2f}%)")
print(f"avalanche current density: {current_cm2:.0f} A/cm2")
print(f"drift velocity: {velocity_cm:.0e} cm/s")
print(f"space-charge field, upper bound: {charge_field:.5f} MV/cm "
      f"({100 * charge_field / field:.2f}% of field)")
print(f"heat flux: {heat_flux:.0f} W/cm2")
print(f"wafer: {wafer_um:.0f} um, conductivity {conductivity:.1f} W/(cm K)")
print(f"temperature rise, one-dimensional flow: {heating:.1f} K")
print(f"relative rise of both b: {100 * B_SLOPE:.2f} % per K")
print(f"W_B when heated, same field: {w_hot:.4f} um "
      f"({percent(w_hot, w_b):+.1f}%)")
print(f"breakdown field when heated, same width: {field_hot:.4f} MV/cm "
      f"({percent(field_hot, field):+.2f}%)")
print(f"tunnelling A: {KANE_A:.0e} cm^-1/2 V^-5/2 s^-1; "
      f"B: {KANE_B / 1e6:.0f} MV/cm")
print(f"tunnelling pair rate: {tunnel_rate:.1e} 1/(cm3 s)")
print(f"tunnelling seed current: {tunnel_current:.1e} A/cm2")
print("no test failed")
```

Printed output:

```
field: 0.30 MV/cm
electron A, b: 70 1/um, 1.23 MV/cm
hole A, b: 160 1/um, 2.00 MV/cm
alpha: 1.1601 1/um
beta: 0.2036 1/um
alpha - beta: 0.9565 1/um
alpha/beta: 5.697; its logarithm: 1.7400
breakdown width W_B: 1.8192 um = 1819 nm
breakdown voltage: 54.6 V
alpha W_B: 2.110; beta W_B: 0.370
W/W_B = 0.5: M_n = 3.387, M_p = 1.419
W/W_B = 0.9: M_n = 24.715, M_p = 5.163
W/W_B = 0.99: M_n = 267.618, M_p = 47.798
0.99 W_B, operator: M_n = 267.69, M_p = 47.81
0.99 W_B, leading law: M_n = 269.96, M_p = 47.38
1.2 W_B, stationary formula (not a gain): -15.983
0.5 W_B, start 0.000 um: flights 3.392 +- 0.011, formula 3.387
0.5 W_B, start 0.303 um: flights 2.535 +- 0.008, formula 2.534
0.5 W_B, start 0.910 um: flights 1.424 +- 0.005, formula 1.419
W/W_B = 0.5: growth per generation 0.50000
W/W_B = 1.0: growth per generation 1.00000
W/W_B = 1.5: growth per generation 1.50000
equal coefficients, 1/alpha: 0.8620 um
beta = 0, width W_B: gain 8.252
W_B at 1% higher field: 1.7308 um (-4.86%)
threshold energy: 1.7 eV; dead length: 0.0567 um
W_B with dead space: 1.9517 um (+7.28%)
background doping: 1e+15 1/cm3
field change across W_B from doping: 0.0281 MV/cm
W_B, field rising along x: 1.8440 um (+1.37%)
W_B, field falling along x: 1.7767 um (-2.34%)
avalanche current density: 50 A/cm2
drift velocity: 1e+07 cm/s
space-charge field, upper bound: 0.00088 MV/cm (0.29% of field)
heat flux: 2729 W/cm2
wafer: 300 um, conductivity 1.5 W/(cm K)
temperature rise, one-dimensional flow: 54.6 K
relative rise of both b: 0.07 % per K
W_B when heated, same field: 2.2037 um (+21.1%)
breakdown field when heated, same width: 0.3115 MV/cm (+3.82%)
tunnelling A: 4e+14 cm^-1/2 V^-5/2 s^-1; B: 19 MV/cm
tunnelling pair rate: 6.2e+00 1/(cm3 s)
tunnelling seed current: 1.8e-22 A/cm2
no test failed
```
